# The Polarisation Catastrophe of Two Atoms and Thole's Damping: a numerical check

```python
"""Mutual induction of two polarisable atoms and its damping by smeared dipoles.

Result under test: point polarisabilities with volumes alpha_A, alpha_B
(alpha_SI / (4 pi eps0)) have their outermost singularity at the distance
R_c = (4 alpha_A alpha_B)**(1/6). A dipole smeared over a spherical cloud with
enclosed charge Q(r) has the field tensor (3*lam5*n n - lam3*1)/r**3, where
lam3 = Q and lam5 = Q - r*Q'/3. Thole's linear cloud of width a and exponential
cloud of decay b, in units of (alpha_A alpha_B)**(1/6), remove all
singularities at R > 0 if a**3 >= 4 or b**3 <= 6.
Model tests use units with 4 pi eps0 = 1.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq, minimize_scalar
from pyscf import gto, scf, lib

lib.num_threads(1)
IDENTITY = np.eye(3)
AXIS = np.array([1.0, 2.0, 2.0]) / 3.0


def point_tensor(separation):
    """Second derivatives of 1/r by central differences."""
    h = 1e-3 * np.linalg.norm(separation)
    steps = h * IDENTITY

    def inverse(v):
        return 1.0 / np.linalg.norm(v)

    tensor = np.zeros((3, 3))
    for i in range(3):
        for j in range(3):
            p, q = steps[i], steps[j]
            tensor[i, j] = (inverse(separation + p + q)
                            - inverse(separation + p - q)
                            - inverse(separation - p + q)
                            + inverse(separation - p - q)) / (4 * h * h)
    return tensor


def energy_matrix(al_a, al_b, tensor):
    """Hessian of the induction energy in the six dipole components."""
    return np.block([[IDENTITY / al_a, -tensor], [-tensor, IDENTITY / al_b]])


# ---- singular distances from the eigenvalues of the full energy Hessian
al_a, al_b = 1.0, 2.5
r_crit = (4 * al_a * al_b) ** (1 / 6)


def eigenvalue(distance, index):
    matrix = energy_matrix(al_a, al_b, point_tensor(distance * AXIS))
    return np.linalg.eigvalsh(matrix)[index]


r_axial = brentq(lambda r: eigenvalue(r, 0), 1.2, 5.0)
r_trans = brentq(lambda r: eigenvalue(r, 1), 0.8, 1.4)
assert abs(r_axial / r_crit - 1) < 2e-5      # finite-difference error
assert abs(r_trans / (al_a * al_b) ** (1 / 6) - 1) < 2e-5
assert all(eigenvalue(r, 0) > 0 for r in np.linspace(1.01, 6, 60) * r_crit)


# ---- energy, pair polarisability and selectivity of the divergence
def axial_energy(al_1, al_2, field_1, field_2, g):
    e1, e2 = np.sqrt(al_1) * field_1, np.sqrt(al_2) * field_2
    return -0.25 * ((e1 + e2) ** 2 / (1 - g) + (e1 - e2) ** 2 / (1 + g))


def pair_polarisability(al_1, al_2, coupling):
    """Response to a uniform field; coupling is one eigenvalue of the tensor."""
    product = al_1 * al_2
    return (al_1 + al_2 + 2 * product * coupling) / (1 - product * coupling**2)


for ratio in (0.9, 1.3, 2.0):
    distance = ratio * r_crit
    matrix = energy_matrix(al_a, al_b, point_tensor(distance * AXIS))
    fields = np.concatenate([0.7 * AXIS, -0.2 * AXIS])
    direct = -0.5 * fields @ np.linalg.solve(matrix, fields)
    formula = axial_energy(al_a, al_b, 0.7, -0.2, ratio**-3)
    assert abs(direct / formula - 1) < 1e-4
    uniform = np.concatenate([AXIS, AXIS])
    direct = uniform @ np.linalg.solve(matrix, uniform)
    assert abs(direct / pair_polarisability(al_a, al_b, 2 / distance**3) - 1) < 1e-4

near = energy_matrix(al_a, al_b, point_tensor(1.001 * r_crit * AXIS))
blind = np.concatenate([np.sqrt(al_b) * AXIS, -np.sqrt(al_a) * AXIS])
generic = np.concatenate([np.sqrt(al_b) * AXIS, np.sqrt(al_a) * AXIS])
blind_energy = -0.5 * blind @ np.linalg.solve(near, blind)
generic_energy = -0.5 * generic @ np.linalg.solve(near, generic)
assert abs(blind_energy / (-0.5 * al_a * al_b) - 1) < 0.01
assert generic_energy < -100 * al_a * al_b


# ---- repeated induction converges outside the critical distance only
def iterate_induction(ratio, rounds):
    tensor = point_tensor(ratio * r_crit * AXIS)
    dip_a, dip_b = np.zeros(3), np.zeros(3)
    for _ in range(rounds):
        dip_a, dip_b = (al_a * (AXIS + tensor @ dip_b),
                        al_b * (AXIS + tensor @ dip_a))
    return (dip_a + dip_b) @ AXIS


expected = pair_polarisability(al_a, al_b, 2 / (1.1 * r_crit) ** 3)
assert abs(iterate_induction(1.1, 300) / expected - 1) < 1e-4
assert abs(iterate_induction(0.95, 300)) > 1e10

# ---- conducting unit sphere in a unit field: surface charge 3 cos/(4 pi)
cosines, weights = np.polynomial.legendre.leggauss(60)
angles = 2 * np.pi * np.arange(120) / 120
cc, ang = np.meshgrid(cosines, angles, indexing="ij")
sines = np.sqrt(1 - cc**2)
surface = np.stack([sines * np.cos(ang), sines * np.sin(ang), cc], axis=-1)
charge = 3 * cc / (4 * np.pi) * weights[:, None] * 2 * np.pi / 120
offset = np.array([0.2, 0.1, 0.3]) - surface
inner_field = np.sum(charge[..., None] * offset
                     / np.linalg.norm(offset, axis=-1)[..., None] ** 3, axis=(0, 1))
assert np.allclose(inner_field, [0, 0, -1], atol=1e-8)   # cancels the applied field
assert abs(np.sum(charge * cc) - 1) < 1e-10              # polarisability volume r**3


# ---- smeared dipoles: closed damping factors against Coulomb integrals
def linear_factors(u, a):
    v = min(u / a, 1.0)
    return 4 * v**3 - 3 * v**4, v**4


def exponential_factors(u, b):
    x = b * u
    lam3 = 1 - (1 + x + x * x / 2) * np.exp(-x)
    return lam3, lam3 - x**3 * np.exp(-x) / 6


def couplings(factors, u):
    """Axial and transverse eigenvalues of the damped dipole tensor."""
    lam3, lam5 = factors
    return (3 * lam5 - lam3) / u**3, -lam3 / u**3


def cloud_tensor(density_slope, u, reach, n=2000):
    """Second derivatives of the Coulomb integral of the cloud, centred on the
    field point; one derivative acts on the density, one on 1/distance."""
    w = ((np.arange(n) + 0.5) * reach / n)[:, None]
    c = (-1 + (np.arange(n) + 0.5) * 2 / n)[None, :]
    s = np.sqrt(u * u + w * w + 2 * u * w * c)
    slope = density_slope(s) / s
    cell = reach / n * 2 / n
    axial = 2 * np.pi * np.sum(c * slope * (u + w * c)) * cell
    trans = np.pi * np.sum((1 - c * c) * w * slope) * cell
    return axial, trans


width, decay = 1.7, 1.7
for u in (0.5, 1.2, 2.1):
    numeric = cloud_tensor(
        lambda s: np.where(s < width, -3 / (np.pi * width**4), 0.0), u, u + width)
    assert np.allclose(numeric, couplings(linear_factors(u, width), u), atol=5e-4)
    numeric = cloud_tensor(
        lambda s: -decay**4 / (8 * np.pi) * np.exp(-decay * s), u, u + 25 / decay)
    assert np.allclose(numeric, couplings(exponential_factors(u, decay), u), atol=5e-4)


# ---- thresholds for stability at every distance
def lowest_damped(factor_function, parameter):
    lowest = np.inf
    projector = np.outer(AXIS, AXIS)
    for u in np.geomspace(0.01, 6, 400):
        axial, trans = couplings(factor_function(u, parameter), u)
        tensor = axial * projector + trans * (IDENTITY - projector)
        matrix = energy_matrix(al_a, al_b, tensor / np.sqrt(al_a * al_b))
        lowest = min(lowest, np.linalg.eigvalsh(matrix)[0])
    return lowest


a_min, b_max = 4 ** (1 / 3), 6 ** (1 / 3)
assert lowest_damped(linear_factors, 1.01 * a_min) > 0
assert lowest_damped(linear_factors, 0.99 * a_min) < 0
assert lowest_damped(exponential_factors, 0.99 * b_max) > 0
assert lowest_damped(exponential_factors, 1.01 * b_max) < 0
assert lowest_damped(linear_factors, width) > 0

# ---- real atoms and molecules by Hartree-Fock theory
BOHR = const.physical_constants["Bohr radius"][0] * 1e10     # in angstrom
FIELD = 0.002                                                # atomic units


def mean_field(mol):
    return scf.hf.RHF(mol) if mol.spin == 0 else scf.uhf.UHF(mol)


def finite_field(atoms, spin, axes):
    """Polarisability volumes in angstrom^3; nuclei centred on the origin."""
    mol = gto.M(atom=atoms, spin=spin, basis="aug-cc-pvtz", verbose=0)
    position = mol.intor("int1e_r", comp=3)
    core = scf.hf.get_hcore(mol)
    repulsion = mol.intor("int2e", aosym="s8")

    def solve(perturbation):
        mf = mean_field(mol)
        mf._eri = repulsion
        mf.conv_tol = 1e-11
        mf.get_hcore = lambda *args: core + perturbation
        energy = mf.kernel()
        assert mf.converged
        density = np.asarray(mf.make_rdm1())
        return energy, density if density.ndim == 2 else density[0] + density[1]

    free_energy = solve(0 * core)[0]
    values = []
    for axis in axes:
        energy, density = solve(FIELD * position[axis])
        from_dipole = -np.sum(density * position[axis]) / FIELD
        from_energy = -2 * (energy - free_energy) / FIELD**2
        assert abs(from_dipole / from_energy - 1) < 0.005
        values.append(from_dipole * BOHR**3)
    return values


def bond_length(first, second, spin, bounds):
    def energy(distance):
        mol = gto.M(atom=[[first, (0, 0, 0)], [second, (0, 0, distance)]],
                    spin=spin, basis="cc-pvdz", verbose=0)
        mf = mean_field(mol)
        value = mf.kernel()
        assert mf.converged
        return value

    best = minimize_scalar(energy, bounds=bounds, method="bounded",
                           options={"xatol": 1e-3}).x
    assert bounds[0] + 0.01 < best < bounds[1] - 0.01
    return best


print("Point model: R/R_c and axial energy enhancement, equal atoms, uniform field")
for ratio in (2.0, 1.5, 1.1, 1.01):
    factor = axial_energy(1, 1, 1, 1, ratio**-3) / axial_energy(1, 1, 1, 1, 0)
    print(f"  R/R_c = {ratio:.2f}: enhancement = {factor:.3f}")
print(f"Smallest safe linear width a = {a_min:.4f}")
print(f"Largest safe exponential decay b = {b_max:.4f}")
u_crit = 4 ** (1 / 6)
print(f"Chosen linear width a = {width:.1f}")
print(f"Scaled distance u at R_c = {u_crit:.4f}")
print(f"Scaled axial coupling at R_c, point = {2 / u_crit**3:.4f}")
print(f"Scaled axial coupling at R_c, Thole = "
      f"{couplings(linear_factors(u_crit, width), u_crit)[0]:.4f}")

print(f"Finite field = {FIELD} atomic units")
volume = {}
for symbol, spin in (("H", 1), ("N", 3), ("P", 3)):
    volume[symbol] = finite_field([[symbol, (0, 0, 0)]], spin, [2])[0]
    si_value = 4 * np.pi * const.epsilon_0 * volume[symbol] * 1e-30
    print(f"{symbol} atom: alpha' = {volume[symbol]:.3f} A^3, "
          f"alpha = {si_value:.3e} C m^2/V, "
          f"sphere radius = {volume[symbol] ** (1 / 3):.3f} A")

far = 3.0
pairs = (("H", "H", 0, (0.6, 0.9)), ("N", "H", 2, (0.9, 1.2)),
         ("N", "N", 0, (0.95, 1.25)), ("P", "P", 0, (1.7, 2.1)))
for first, second, spin, bounds in pairs:
    al_1, al_2 = volume[first], volume[second]
    scale = (al_1 * al_2) ** (1 / 6)
    critical = (4 * al_1 * al_2) ** (1 / 6)
    bond = bond_length(first, second, spin, bounds)
    assert bond < critical < al_1 ** (1 / 3) + al_2 ** (1 / 3)
    u = bond / scale
    point = [pair_polarisability(al_1, al_2, t / bond**3) for t in (2, -1)]
    thole = [pair_polarisability(al_1, al_2, t / scale**3)
             for t in couplings(linear_factors(u, width), u)]
    assert point[0] < 0 < min(thole)
    name = f"{first}-{second}"
    print(f"{name}: R_c = {critical:.3f} A, HF bond length = {bond:.3f} A, "
          f"cloud edge = {width * scale:.3f} A")
    print(f"{name}: round-trip gain at {far:.1f} A = {(critical / far) ** 6:.2e}, "
          f"at the bond length = {(critical / bond) ** 6:.3f}")
    print(f"{name}: point model axial, transverse = "
          f"{point[0]:.3f}, {point[1]:.3f} A^3")
    print(f"{name}: Thole model axial, transverse = "
          f"{thole[0]:.3f}, {thole[1]:.3f} A^3")
    if name in ("H-H", "N-N"):
        half = bond / 2
        trans, axial = finite_field([[first, (0, 0, -half)], [second, (0, 0, half)]],
                                    spin, [0, 2])
        print(f"{name}: Hartree-Fock axial, transverse = "
              f"{axial:.3f}, {trans:.3f} A^3")
        errors = [100 * (thole[0] / axial - 1), 100 * (thole[1] / trans - 1)]
        print(f"{name}: Thole error axial, transverse = "
              f"{errors[0]:.1f}, {errors[1]:.1f} percent")
        assert max(abs(e) for e in errors) < 40   # estimate from unfitted free atoms
        assert axial > trans and thole[0] > thole[1]

print("verified")
```

Running it gives:

```
Point model: R/R_c and axial energy enhancement, equal atoms, uniform field
  R/R_c = 2.00: enhancement = 1.143
  R/R_c = 1.50: enhancement = 1.421
  R/R_c = 1.10: enhancement = 4.021
  R/R_c = 1.01: enhancement = 34.002
Smallest safe linear width a = 1.5874
Largest safe exponential decay b = 1.8171
Chosen linear width a = 1.7
Scaled distance u at R_c = 1.2599
Scaled axial coupling at R_c, point = 1.0000
Scaled axial coupling at R_c, Thole = 0.0909
Finite field = 0.002 atomic units
H atom: alpha' = 0.663 A^3, alpha = 7.381e-41 C m^2/V, sphere radius = 0.872 A
N atom: alpha' = 1.054 A^3, alpha = 1.173e-40 C m^2/V, sphere radius = 1.018 A
P atom: alpha' = 3.761 A^3, alpha = 4.185e-40 C m^2/V, sphere radius = 1.555 A
H-H: R_c = 1.099 A, HF bond length = 0.748 A, cloud edge = 1.483 A
H-H: round-trip gain at 3.0 A = 2.41e-03, at the bond length = 10.048
H-H: point model axial, transverse = -0.611, 0.513 A^3
H-H: Thole model axial, transverse = 1.107, 0.881 A^3
H-H: Hartree-Fock axial, transverse = 0.970, 0.693 A^3
H-H: Thole error axial, transverse = 14.2, 27.1 percent
N-H: R_c = 1.187 A, HF bond length = 1.031 A, cloud edge = 1.602 A
N-H: round-trip gain at 3.0 A = 3.84e-03, at the bond length = 2.324
N-H: point model axial, transverse = -3.223, 1.057 A^3
N-H: Thole model axial, transverse = 1.672, 1.232 A^3
N-N: R_c = 1.282 A, HF bond length = 1.077 A, cloud edge = 1.730 A
N-N: round-trip gain at 3.0 A = 6.10e-03, at the bond length = 2.842
N-N: point model axial, transverse = -3.074, 1.144 A^3
N-N: Thole model axial, transverse = 2.001, 1.470 A^3
N-N: Hartree-Fock axial, transverse = 2.157, 1.426 A^3
N-N: Thole error axial, transverse = -7.2, 3.1 percent
P-P: R_c = 1.959 A, HF bond length = 1.867 A, cloud edge = 2.644 A
P-P: round-trip gain at 3.0 A = 7.76e-02, at the bond length = 1.335
P-P: point model axial, transverse = -48.441, 4.768 A^3
P-P: Thole model axial, transverse = 7.905, 5.440 A^3
verified
```
